Square-root-of-time growth of the Z1/2-free layer in oxidized SiC

**The situation**

A lightly doped 4H-SiC epilayer contains carbon vacancies, whose acceptor levels give the electron trap called Z1/2. When the wafer is oxidized, this trap disappears from a layer far thicker than the oxide. A natural account is that the oxidizing interface injects carbon interstitials, which diffuse inward and fill the vacancies. How fast should the cleared layer grow, and what does "cleared" mean if the reaction takes a finite time?

Let SiC fill x > 0. Initially there are no interstitials, and the vacancy density is N everywhere. The vacancies cannot move. Oxidation holds the interstitial density at x = 0 at the fixed value C_s. Interstitials have diffusivity D along x, and each one that meets a vacancy removes it and is itself consumed. Fields, reversible trapping and initial nonuniformity are left out. Densities are per cm³, and final depths are in µm.

**First case: a sharp front**

Suppose annihilation is so fast that interstitials and vacancies do not coexist. A front at x = s(t) then separates a region without vacancies from one still at density N. Interstitials vanish at the front, so C(s) = 0.

Take C_s << N. Few interstitials are then needed to fill the profile behind the front compared with the number needed to move it. The profile is nearly steady, C_xx = 0, and the boundary values give

C(x) = C_s(1 − x/s).

The flux toward positive x is −D C_x = D C_s/s. Moving the front by ds consumes N ds interstitials per unit area, so

N ds/dt = D C_s/s.

Multiply by s and use s ds/dt = ½ d(s²)/dt:

d(s²)/dt = 2D C_s/N.

With s(0) = 0,

s = √(2D C_s t/N).   (1)

The square root arises because the arriving flux falls as 1/s. The steady profile can now be checked for consistency. Diffusion across the layer takes a time of order s²/D, and its ratio to the elapsed time is

(s²/D)/t = 2C_s/N,

which is small under the stated condition.

**Dropping the steady profile**

For a larger C_s/N, keep the front sharp but solve C_t = D C_xx. Try C = f(η), with η = x/(2√(Dt)). Then

C_t = −η f′/(2t),   C_xx = f″/(4Dt),

so f″ = −2η f′. Hence f′ is proportional to exp(−η²), and f is a constant plus a multiple of erf η. The condition C = 0 at the front requires a fixed value η = λ there, so s = 2λ√(Dt). The two boundary values give

C = C_s[1 − erf(η)/erf(λ)].

Since d erf(η)/dη = (2/√π)exp(−η²), the slope at the front is

C_x(s) = −C_s exp(−λ²)/[√(πDt) erf(λ)].

The front speed is ds/dt = λ√(D/t). Inserting both into N ds/dt = −D C_x(s) and cancelling √(D/t) gives

√π λ exp(λ²) erf(λ) = C_s/N.   (2)

The sharp front therefore follows a square-root law even when C_s is not small, but with a different coefficient. For small λ, use

erf(λ) ≈ (2/√π)(λ − λ³/3),   exp(λ²) ≈ 1 + λ².

The left side of (2) becomes 2λ²(1 + 2λ²/3). Writing ε = C_s/N and solving to second order in ε,

λ² ≈ (ε/2)(1 − ε/3),
s² = 4λ²Dt ≈ (2D C_s t/N)(1 − ε/3).

The first term recovers (1). The relative reduction of the depth is about ε/6.

**An inventory that holds at any reaction rate**

Now let the reaction have a finite rate constant k and let V(x,t) be the remaining vacancy density:

C_t = D C_xx − kCV,
V_t = −kCV.   (3)

Subtracting the equations removes the reaction:

∂(C − V)/∂t = D C_xx.

Multiply by x and integrate from zero to infinity. Integration by parts gives

∫x C_xx dx = [x C_x − C] = C_s,

because C and xC_x vanish far away and C = C_s at the surface. Integrating in time from the initial state,

∫x(N − V)dx + ∫xC dx = D C_s t.   (4)

For a sharp front the first integral is N s²/2. With the linear profile the second is C_s s²/6. Therefore

s² ≈ 2D C_s t/(N + C_s/3),

which agrees with the expansion of (2) to the order kept. The simple law neglects the interstitials stored in the layer.

A deliberately large ratio, C_s/N = 0.5, makes this visible. Equation (2) gives λ = 0.4648. Define the reaction length

δ = √(D/(kN)),

and use the scaled time T = kC_s t. Since Dt/δ² = kNt = T/ε, the sharp front obeys s/δ = (2λ/√ε)√T, with slope 1.315. Numerical solution of (3) between T = 100 and 400 gives a slope of 1.319 for the half-cleared depth, against 1.414 from (1). At T = 400 the two integrals in (4), in units of Nδ², are 345.34 and 54.66. Their sum is 400.00, as required.

**What sets the reaction rate?**

Assume that the diffusivity is D in every direction, and let an interstitial be captured as soon as it comes within R of a vacancy. Around one vacancy, let n(r) be the steady interstitial density, with n(R) = 0 and n = C far away. The inward flow F through every sphere is the same:

F = 4πr²D dn/dr.

Integrating dn = F dr/(4πDr²) from R to infinity gives C = F/(4πDR), so F = 4πDR C. The capture rate per vacancy is kC, hence

k = 4πDR,   δ = 1/√(4πRN).   (5)

D has cancelled from δ. Faster diffusion shortens the time before capture, but it also carries interstitials farther in a given time, and the two effects cancel in the distance travelled. The cancellation relies on isotropic diffusion. 4H-SiC is uniaxial, and if D differs between directions, δ depends on the ratio of the diffusivities. The treatment also needs R to be much smaller than the vacancy spacing, about N^(−1/3), and much larger than one diffusion hop; otherwise R is only an effective radius.

If the partners have opposite unit charges, their attraction energy divided by the thermal energy is −r_O/r, where r_O is the Onsager radius. The inward flow gains a drift term:

F = 4πr²D[dn/dr + r_O n/r²].

Multiplication by exp(−r_O/r) makes the bracket a total derivative:

d[n exp(−r_O/r)]/dr = F exp(−r_O/r)/(4πDr²).

Integrating from R to infinity gives

C = F[1 − exp(−r_O/R)]/(4πD r_O).

Thus R in (5) is replaced by r_O/[1 − exp(−r_O/R)]. This tends to R when r_O tends to zero.

**The front with finite width**

Define the accumulated exposure

u(x,t) = k∫C dt,

with the integral from 0 to t. The vacancy equation then gives V = N exp(−u). Integrate the interstitial equation in (3) over time. Its reaction term integrates to N − V, and ∫C_xx dt = u_xx/k, so

C = (D/k)u_xx − N[1 − exp(−u)].

Divide by N and use δ² = D/(kN):

δ²u_xx = 1 − exp(−u) + C/N.   (6)

For C_s << N the last term can be dropped once kNt >> 1. At the surface it is C_s/N, while u there is kC_s t, which is then much larger than C_s/N. Far ahead of an established front, u falls as exp(−x/δ) at fixed time, and the moving front gives C = u_t/k ≈ (ds/dt)u/(kδ). Relative to the retained term u, the dropped term is (ds/dt)/(kNδ) = (C_s/N)(δ/s), also small.

Multiply the reduced equation by 2u_x and integrate. Since u and u_x vanish far away, the integration constant is zero:

δ²u_x² = 2[u + exp(−u) − 1].

The exposure decreases with depth, so u_x is negative. Define

g(u) = √(2[u + exp(−u) − 1]).

The depth at which a fraction V/N remains is

x = δ ∫ du/g(u), from u* = ln(N/V) to u₀ = kC_s t.   (7)

First take the early limit u₀ << 1. There g(u) ≈ u, and

u ≈ u₀ exp(−x/δ),   V ≈ N[1 − kC_s t exp(−x/δ)].

The vacancy density merely falls a little over a depth δ, in proportion to time. There is no cleared layer yet. At the surface V = N exp(−kC_s t), so a criterion of 99% removal is first met at t = ln(100)/(kC_s).

The late limit should return (1). Separate the large-u form of the integrand:

1/g = 1/√(2u) + [1/g − 1/√(2u)].

The first part integrates to √(2u₀) − √(2u*). Its leading term is the sharp-front depth, because

δ√(2u₀) = √(2D C_s t/N) = s.

The bracket falls off fast enough for its integral to converge. Define the constant

c = √(2u*) − ∫[1/g − 1/√(2u)]du, from u* to infinity.

The actual integral stops at u₀. Beyond it, g ≈ √(2(u − 1)), so the bracket is approximately (2u)^(−3/2), and the missing part is 1/√(2u₀) = δ/s. Hence at late times

x ≈ s − cδ − δ²/s.   (8)

Within the reduced equation, a contour of fixed V/N eventually keeps a constant distance from the sharp-front law (1): behind it if c is positive, ahead of it if c is negative, as happens for contours with less than about 45% removed. The neglected interstitial storage adds a lag of about sC_s/(6N), which grows with s but stays far below δ in the example that follows. For 50% removal c = 0.161; for 99% removal c = 2.686. The front does not keep broadening, and its width becomes unimportant relative to s. In this sense the square-root law is asymptotic.

Equation (8) also shows one way in which a measured exponent can exceed one half. Differentiating (8) with s proportional to √t gives

d ln x/d ln t = ½ (s + δ²/s)/(s − cδ − δ²/s) ≈ ½ + cδ/(2s) + δ²/s²,

where the last form holds for s well above δ and cδ. The exponent is above ½ for positive c and approaches it as s grows. The constant lag alone, giving ½ s/(s − cδ), suffices only when s is also well above 2δ/|c|; for 50% removal that length is about 12δ. A plot of depth against √t then tends to a straight line with a negative intercept.

How sharp the front is follows from

s/δ = √(2kC_s t) = √(8πR D C_s t).

N has cancelled. At fixed R and D C_s t, lowering N stretches the cleared depth and the front width by the same factor. Moreover, (7) depends on D and C_s through their product alone, so in this regime depth data cannot separate them.

**Numbers for a 1300 °C oxidation**

Choose N = 10¹³ cm⁻³, D = 10⁻⁶ cm²/s, C_s = 5×10⁹ cm⁻³ and R = 0.5 nm = 5×10⁻⁸ cm. These are round model values. From (5),

k = 4π(10⁻⁶)(5×10⁻⁸) = 6.28×10⁻¹³ cm³/s,
δ = √[10⁻⁶/(6.28×10⁻¹³ × 10¹³)] = 3.99×10⁻⁴ cm = 3.99 µm.

After 4 h, or 14400 s,

s² = 2(10⁻⁶)(5×10⁹)(14400)/10¹³ = 1.44×10⁻⁵ cm²,
s = 3.795×10⁻³ cm = 37.9 µm.

The depths in µm at three times are:

Time: sharp law; 50% removed; 99% removed
1 h: 19.0; 17.5; 7.4
4 h: 37.9; 36.9; 26.8
16 h: 75.9; 75.0; 65.0

The last two columns come from (7). Numerical solution of (3) reproduces them to within 0.02 µm. As a check of (8), the 99% contour at 4 h should lie at 37.95 − 10.71 − 3.99²/37.95 = 26.8 µm.

The half-cleared depth lies below (1) by 8% at 1 h, 3% at 4 h and 1% at 16 h. The 99% depth is still much farther below (1), by 29% at 4 h and 14% at 16 h, and between these times its average exponent is 0.64, against 0.51 for the half-cleared depth. The surface itself reaches 99% removal only after 24 min. In this example "fast annihilation" is therefore a good approximation for the middle of the front and a poor one for a strict definition of a free layer at short times.

Opposite charges would sharpen the front. For a rough dielectric constant of 10, r_O = 1.06 nm, which raises the capture radius to 1.21 nm and reduces δ to 2.57 µm. The long-time lag of the 99% contour falls from 10.7 µm to 2.686 × 2.57 = 6.9 µm. The charge states at the oxidation temperature are not determined here.

**Where the assumptions can fail**

The power one half depends on the fixed surface density. If C_s varies slowly enough for the profile to follow, the same derivation replaces C_s t by its time integral:

s² = (2D/N)∫C_s(t)dt.

If C_s falls as t^(−1/2), the integral grows as t^(1/2) and s as t^(1/4). A numerical case with C_s proportional to 1/√(1 + T), where T is formed with the initial C_s, gives a half-cleared depth of 8.448δ at T = 400; equation (7) with the integrated exposure gives 8.447δ.

Other immobile, irreversible traps of density M also consume interstitials as the front passes. In the sharp-front limit N becomes N + M:

s = √[2D C_s t/(N + M)].

For M = N, the 4 h depth falls to 37.95/√2 = 26.8 µm. In a numerical run with equal densities and half the capture rate for the second trap, the slope of depth against √T is 1.004, compared with 1 from this formula.

Interstitials may also capture one another. Two mobile partners approach with relative diffusivity 2D. With the same capture radius and irreversible pairing, the loss rate is 8πDR C², so behind the front

C_xx = 8πR C².

Multiply by x and integrate from 0 to s. The left side is sC_x(s) + C_s. On the right, the unperturbed linear profile gives ∫xC² dx = C_s²s²/12. Therefore

−D C_x(s) = (D C_s/s)[1 − 8πR C_s s²/12].

The flux reaching the front is reduced by 0.75% at 4 h and 3.0% at 16 h. This first-order result requires a small loss, and it assumes that pairs are inert once formed. They accumulate, reaching kC_s²t ≈ 2×10¹¹ cm⁻³ at the surface after 4 h, far above C_s. If they capture further interstitials with the same radius, the loss rises to about 6% at 4 h and about 40% at 16 h, and the 16 h half-cleared depth falls from 75 to about 68 µm. Pairing depends on C_s separately from D, so a larger C_s at the same product D C_s could spoil the square-root law.

**Beside a real epilayer**

As-grown epilayers have Z1/2 densities of very roughly 10¹² to 10¹³ cm⁻³, so the chosen N is at the upper end. Oxidation for hours near 1300 °C can clear some tens of µm, and the product D C_s was chosen to give that scale; the depth is not a prediction. The chosen D matches a simple hopping estimate with a 1 eV barrier, itself a rough input. The hop length in that estimate, 0.31 nm, is not small beside R = 0.5 nm, so R should be read as an effective capture radius. In the model the injected flux D C_s/s falls as t^(−1/2). A real oxide may set the flux J rather than the surface density; with negligible storage the sharp front then obeys N s = ∫J dt. A constant J gives s proportional to t. A flux falling as t^(−1/2) again gives s proportional to √t, but scaling as 1/N instead of N^(−1/2), so a square-root time law alone does not confirm (1). Nor need C_s stay constant as the oxide thickens. For illustration, a linear fall of C_s by 30% during the run multiplies the sharp-front depth by 0.92.

Several other omissions are small for these inputs. Interstitial storage reduces the depth by 0.008%. A vacancy migration barrier of 4 eV gives a diffusion length of about 0.03 µm in 4 h (0.17 µm for 3.5 eV). With a formation energy of 5 eV and an entropy of 5k_B, the equilibrium vacancy density is about 7×10⁸ cm⁻³, well below the 10¹¹ cm⁻³ left at 99% removal; the value is sensitive to these inputs, and 4.5 eV would give 3×10¹⁰ cm⁻³. A 200 nm oxide consumes about 0.09 µm of SiC.

The same oxide releases 4.4×10¹⁷ carbon atoms per cm², while clearing 37.9 µm needs 3.8×10¹⁰ per cm². A fraction of about 9×10⁻⁸ entering the crystal would suffice. Carbon supply is therefore ample, although this does not establish that the surface density stays fixed. The full set of values is in the numerical output below.

Computed values

```
temperature 1573.15 K, kT 0.1356 eV
N 1.0e+13 cm^-3, Cs 5.0e+09 cm^-3, Cs/N 5.0e-04
D 1.0e-06 cm2/s, capture radius R 0.50 nm
annihilation constant k 6.283e-13 cm3/s
reaction length delta 3.989 um
surface clearing rate k*Cs 3.142e-03 1/s
delay for 99% clearing at surface 24.4 min
depths in um: sharp law, 50% cleared, 99% cleared
   1 h formula 18.97 17.47 7.40
     simulated 50%, 99%: 17.47 7.40
     k*Cs*t 11.31, s/delta 4.76
   4 h formula 37.95 36.88 26.81
     simulated 50%, 99%: 36.88 26.81
     k*Cs*t 45.24, s/delta 9.51
  16 h formula 75.89 75.04 64.97
     simulated 50%, 99%: 75.04 64.96
     k*Cs*t 180.96, s/delta 19.02
exponent 4-16 h: sharp 0.500, 50% 0.512, 99% 0.638
long-time lag/delta: 50% 0.161, 99% 2.686
long-time lag: 50% 0.64 um, 99% 10.71 um
Stefan test Cs/N 0.5, lambda 0.4648
  slope: simulated 1.3194, formula 1.3146
  slope of simple law 1.4142 (scaled units)
  moments: vacancies 345.34, interstitials 54.66
  moment sum 400.000, expected 400.000
equal extra traps slope: sim 1.0038, formula 1.0000
equal extra traps: sharp depth at 4 h 26.83 um
falling surface density: sim 8.448, formula 8.447 delta
pairing test loss: solved 0.01628, formula 0.01667
front flux lost to pairing: 4 h 0.75 %, 16 h 3.02 %
depth lost to interstitial storage 0.0083 %
dielectric constant 10.0, Onsager radius 1.062 nm
Coulomb capture radius 1.206 nm
Coulomb reaction length 2.568 um
hop length 0.31 nm, attempt rate 1.0e+13 1/s
interstitial barrier 1.0 eV: D 1.00e-06 cm2/s
vacancy barrier 4.0 eV: D 2.46e-16 cm2/s
vacancy diffusion length, 4 h 0.0266 um
formation energy 5.0 eV, entropy 5.0 k_B
equilibrium vacancy density 6.86e+08 cm^-3
oxide 200 nm, SiC consumed 91.5 nm
carbon released 4.41e+17 cm^-2
vacancies cleared, 4 h 3.79e+10 cm^-2
fraction of released carbon needed 8.60e-08
linear fall of Cs by 30 %: depth factor 0.9220
```
